# Polarizability of a linear rotor as the temperature goes to zero

Q: I am extrapolating the dielectric response of a dilute polar gas to very low temperature. Each molecule is a linear rotor with a permanent dipole $\mu$, so its orientational polarizability is $\mu^2/(3kT)$. As $T\to0$ this diverges. That seems right: thermal agitation is what keeps the dipoles disordered, and once it is gone the weakest field should line them up. Is there anything wrong with that?

A: Yes, the last step. Let us see what Curie's law rests on. Take a free rigid rotor with moment of inertia $I$, in a static field $E$ along $z$, and let $\theta$ be the angle between dipole and field. Classically the energy is

$$H_{\rm cl}=\frac{p_\theta^2}{2I}+\frac{p_\phi^2}{2I\sin^2\theta}-\mu E\cos\theta .$$

The Boltzmann factor is a product of a kinetic and a potential factor. The two Gaussian momentum integrals give $\sqrt{2\pi IkT}$ and $\sqrt{2\pi IkT}\,\sin\theta$, so the angular weight is $\sin\theta\,e^{y\cos\theta}$ with $y=\mu E/kT$. With $x=\cos\theta$,

$$\int_{-1}^{1}e^{yx}dx=\frac{2\sinh y}{y},\qquad
\langle\cos\theta\rangle=\frac{d}{dy}\ln\frac{\sinh y}{y}=\coth y-\frac1y .$$

For small $y$, $\coth y=1/y+y/3+\dots$, so the mean moment is $\mu y/3=\mu^2E/(3kT)$. That is Curie's law. The moment of inertia has dropped out, because the momenta could be integrated separately from the angle. In quantum mechanics the kinetic energy and $\cos\theta$ do not commute, and the factorization is lost.

Q: I accept that the derivation is classical. But the ground state has no angular momentum and no preferred direction. What could resist the field?

A: Kinetic energy. A dipole pointing preferentially along $z$ has a wave function that varies with angle, and that variation costs rotational energy. The state with $J=0$ is spread uniformly over the sphere. To align it, the field must mix in states with $J\ge1$.

Q: Then what is the polarizability of the ground state?

A: Write $B=\hbar^2/(2I)$ for the rotational constant, as an energy, and measure $J^2$ in units of $\hbar^2$. I assume a nondegenerate closed-shell electronic state, all values of $J$ allowed, and no nuclear-spin splittings or stretching. Then

$$H=BJ^2-\mu E\cos\theta,\qquad \frac{H}{B}=J^2-w\cos\theta,\qquad w=\frac{\mu E}{B}.$$

At $w=0$ the levels are $J(J+1)$ in units of $B$. The lowest is nondegenerate and lies 2 below the next. Since $\cos\theta$ is a bounded operator, the ground energy is an analytic function of $w$ near $w=0$, and perturbation theory is safe.

The unperturbed state is $\psi_0=1/\sqrt{4\pi}$, with energy zero. The first-order energy is $-w\langle\cos\theta\rangle_0=0$, by symmetry. The first-order function $\psi_1$ therefore obeys

$$J^2\psi_1=w\cos\theta\,\psi_0 .$$

For a function of $\theta$ alone, $J^2f=-(\sin\theta)^{-1}(\sin\theta f')'$. With $f=\cos\theta$ we have $\sin\theta f'=-\sin^2\theta$, whose derivative is $-2\sin\theta\cos\theta$. Hence $J^2\cos\theta=2\cos\theta$, and

$$\psi_1=\frac w2\cos\theta\,\psi_0 .$$

The uniform average of $\cos^2\theta$ is $\frac12\int_{-1}^1x^2dx=\frac13$. The second-order energy, in units of $B$, is

$$\varepsilon_2=\langle\psi_0|(-w\cos\theta)|\psi_1\rangle=-\frac{w^2}{2}\cdot\frac13=-\frac{w^2}{6}.$$

In ordinary units this is $-\mu^2E^2/(6B)$. The derivative of an energy eigenvalue with respect to $E$ is the expectation value of $\partial H/\partial E=-\mu\cos\theta$, so the mean moment is minus that derivative:

$$\mu\langle\cos\theta\rangle=\frac{\mu^2E}{3B},\qquad \boxed{\alpha_0=\frac{\mu^2}{3B}=\frac{2I\mu^2}{3\hbar^2}} .$$

This is in SI form, moment divided by field. It is finite for any finite moment of inertia. If $I\to\infty$ it grows without limit, and the classical divergence returns.

You can also see the balance of energies. The squared norm of $\psi_1$ is $w^2/12$, and it carries rotational energy 2, so alignment costs $w^2/6$. The interaction with the field gains $w\langle\cos\theta\rangle=w^2/3$. The net change is $-w^2/6$, as found.

Q: A linear response at zero temperature must have a limited range. How weak must the field be?

A: The next order answers that. Use the normalized $M=0$ states $|J\rangle$. Apart from the common factor $1/\sqrt{4\pi}$, the first three are $1$, $\sqrt3\,x$ and $\frac{\sqrt5}{2}(3x^2-1)$. Their couplings through $x=\cos\theta$ are averages over the sphere:

$$c_1=\langle1|x|0\rangle=\frac{1}{\sqrt3},\qquad
c_2=\langle2|x|1\rangle=\frac{\sqrt{15}}2\left(\frac35-\frac13\right)=\frac{2}{\sqrt{15}} .$$

Write the ground state as $|0\rangle+a|1\rangle+b|2\rangle+\dots$, with energy $\varepsilon$ in units of $B$. Projecting the Schrödinger equation on $|0\rangle$ and $|1\rangle$ gives

$$\varepsilon=-wc_1a,\qquad 2a-w(c_1+c_2b)=\varepsilon a .$$

Projection on $|2\rangle$ gives, to leading order, $6b=wc_2a$, so $b=w^2c_1c_2/12$. The state $|3\rangle$ enters $b$ first at order $w^4$ and is not needed. Now put $b$, $\varepsilon\approx-w^2/6$ and $a\approx wc_1/2$ into the correction terms of the second equation:

$$a=\frac{wc_1}{2}+\frac{w^3c_1}{24}\left(c_2^2-1\right)
=\frac{wc_1}{2}-\frac{11}{360}\,w^3c_1 ,$$

because $c_2^2=4/15$. With $c_1^2=1/3$,

$$\varepsilon=-\frac{w^2}{6}+\frac{11w^4}{1080}+\dots,\qquad
\langle\cos\theta\rangle=-\frac{d\varepsilon}{dw}=\frac w3-\frac{11w^3}{270}+\dots$$

Relative to the linear moment, the first correction is $-11w^2/90$. The response is linear when $\mu E\ll B$. The classical condition $\mu E\ll kT$ is not the relevant one here: it would leave no linear range at all at $T=0$.

Diagonalizing $H$ at $w=0.02$ gives $-2\varepsilon/w^2=0.333325$ as an estimate of the reduced polarizability $\alpha_0B/\mu^2$, slightly below $1/3$, as the positive fourth-order energy requires. The fourth-order coefficient extracted from the numerical energy at $w=0.1$ is $0.01017$, against $11/1080=0.01019$; the difference comes from the sixth-order term, $-47w^6/34020$.

Q: In a strong field, at zero temperature, does the dipole line up after all?

A: It does, gradually. For $w\gg1$ the dipole stays near $\theta=0$, where $-w\cos\theta\approx-w+w\theta^2/2$. The two small angular displacements $q_1,q_2$ are then harmonic, each with $H/B=p^2+\frac w2q^2$. The ground energy of $p^2+\kappa q^2$ is $\sqrt\kappa$, so the total energy is $-w+2\sqrt{w/2}=-w+\sqrt{2w}$ to this order. Differentiating,

$$\langle\cos\theta\rangle\approx1-\frac{1}{\sqrt{2w}} .$$

Zero-point motion still limits the alignment, and the scale of the field is set by $B/\mu$.

Q: Back to weak fields. At finite temperature the states with $J\ge1$ are populated too. Surely they add their own polarizabilities, and somewhere Curie's law must come back.

A: It does come back, but not by that addition. We need the field shifts of all levels. The product of $\cos\theta$ with a spherical harmonic of order $J$ contains orders $J-1$ and $J+1$; order $J$ is excluded by parity. The field also conserves $M$, and for given $M$ there is one state in each shell $J$. So degeneracy within a shell causes no trouble, and every first-order shift vanishes.

Define the total strength between neighbouring shells,

$$S_J=\sum_M|\langle J+1,M|\cos\theta|J,M\rangle|^2 .$$

Summing $\langle J,M|\cos^2\theta|J,M\rangle$ over $M$ and inserting a complete set of states gives $S_J+S_{J-1}$. But a uniformly filled shell is spherically symmetric, so the average of $\cos^2\theta$ in it is $1/3$, and the same sum equals $(2J+1)/3$. Thus

$$S_J+S_{J-1}=\frac{2J+1}{3},\qquad S_{-1}=0\quad\Rightarrow\quad S_J=\frac{J+1}{3}.$$

The solution follows by induction: it holds for $J=0$, and $(J+1)/3+J/3=(2J+1)/3$.

The gap between shells $J$ and $J+1$ is $(J+1)(J+2)-J(J+1)=2(J+1)$ in units of $B$. The shell above pushes shell $J$ down, and the shell below pushes it up. The summed second-order shift for $J\ge1$ is

$$\sum_M\varepsilon_2(J,M)=w^2\left[-\frac{S_J}{2(J+1)}+\frac{S_{J-1}}{2J}\right]
=w^2\left[-\frac16+\frac16\right]=0 .$$

For $J=0$ there is no shell below, and $-w^2/6$ remains. Single states with $J\ge1$ can still respond. The numerical shifts for $J=1$, divided by $w^2$, are $+0.100$ for $M=0$ and $-0.050$ for each of $M=\pm1$. The $M=0$ state rises, so its induced moment points against the field. The three shifts add to zero.

Q: How does that turn into a polarizability at temperature $T$?

A: Through the free energy $F=-kT\ln\sum_ne^{-E_n/kT}$, whose field derivative is minus the mean moment. Let $p_n$ be the zero-field probability of state $n$. As the shifts start at second order in the field, expanding the logarithm to that order gives

$$F=F_0+B\sum_np_n\,\varepsilon_{2,n}+O(E^4) .$$

All states of one shell have the same $p_n$, so each shell with $J\ge1$ contributes zero. The state $J=0$ has probability $1/Z$, where

$$Z=\sum_{J=0}^{\infty}(2J+1)e^{-J(J+1)/t},\qquad t=\frac{kT}{B}.$$

Therefore $F-F_0=-\mu^2E^2/(6BZ)$ to second order, and

$$\alpha(T)=-\frac{\partial^2F}{\partial E^2}\bigg|_{E=0}=\frac{\mu^2}{3BZ} .$$

It makes no difference at linear order whether the populations readjust in the field. They change by terms of order $E^2$, and these multiply moments of order $E$.

At low temperature the $J=1$ shell gives $Z\approx1+3e^{-2/t}$, so $\alpha$ approaches its ground-state value with exponentially small corrections. For high temperature, call the summand $f(J)$ and use the Euler–Maclaurin formula:

$$Z=\int_0^\infty f\,dJ+\frac{f(0)}2-\frac{f'(0)}{12}+\frac{f'''(0)}{720}-\dots$$

The integral is $t$, since $(2J+1)dJ=d[J(J+1)]$. The other entries are $f(0)=1$, $f'(0)=2-1/t$ and $f'''(0)=-12/t+O(t^{-2})$. Collecting terms,

$$Z=t+\frac12-\frac16+\frac1t\left(\frac1{12}-\frac1{60}\right)+\dots
=t+\frac13+\frac{1}{15t}+\dots$$

and hence

$$\alpha(T)=\frac{\mu^2}{3kT}\left(1-\frac{B}{3kT}+\dots\right).$$

Curie's law is the limit $kT\gg B$. Although the response comes from the $J=0$ state alone in this bookkeeping, its population falls as $B/kT$, and that supplies the factor $1/T$.

Q: The correction is negative at high temperature. Could the true polarizability exceed the Curie value somewhere in between?

A: No. Write the thermal sum of second-order shifts explicitly, with $C_{mn}=\langle m|\cos\theta|n\rangle$:

$$\alpha=2\mu^2\sum_{n,m}p_n\frac{|C_{mn}|^2}{E_m-E_n}
=\mu^2\sum_{n,m}|C_{mn}|^2\frac{p_n-p_m}{E_m-E_n} .$$

The second form is the average of the first and the same sum with $n$ and $m$ exchanged. For Boltzmann probabilities, $p_n-p_m=(p_n+p_m)\tanh u$, with $u=(E_m-E_n)/(2kT)$. So

$$\alpha=\frac{\mu^2}{2kT}\sum_{n,m}|C_{mn}|^2(p_n+p_m)\frac{\tanh u}{u}
<\frac{\mu^2}{kT}\langle\cos^2\theta\rangle=\frac{\mu^2}{3kT} .$$

The inequality is strict because $\tanh u/u<1$ for $u\ne0$, and $\cos\theta$ connects states of different energy. Since $Z>1$ for $T>0$, we also have $\alpha(T)<\mu^2/(3B)$. The two bounds cross at $kT=B$. There $Z=1.418$, so the polarizability is $1/1.418=0.705$ of either bound.

Q: Now I have a practical worry. I use the Kirkwood–Fröhlich factor to look for correlations between dipoles. What would it show for this gas?

A: For $N$ dipoles with total moment $\mathbf M$, the correlation factor is $g=\langle M^2\rangle/(N\mu^2)$. For independent rotors the cross terms vanish, because each mean dipole is zero without a field. Each molecule contributes $\mu^2$, so $g=1$ at every temperature.

Suppose you instead extract $g$ from the response through the classical relation $\alpha=g\mu^2/(3kT)$, neglecting local-field corrections in the dilute gas. You obtain

$$g_{\rm app}=\frac{3kT\alpha}{\mu^2}=\frac{t}{Z}<1 ,$$

which tends to $kT/B$ at low temperature. It looks like antiparallel ordering, but there are no neighbours to order with.

Q: So the fluctuations of the dipole do not freeze out?

A: They do not. By isotropy $\langle\cos^2\theta\rangle=1/3$ in the ground state as well as at any temperature. What fails is the classical rule that the static response is the fluctuation divided by $kT$. That rule needs $\tanh u/u\approx1$, which means rotational gaps small compared with $kT$. In the ground state the fluctuation is quantum motion with excitation energy $2B$, and half of that energy, $B$, takes the place of $kT$: $\alpha_0=\mu^2\langle\cos^2\theta\rangle/B$.

Q: Can you give me numbers for a real molecule?

A: Take free NaCl, with structure and dipole computed by restricted Hartree–Fock in the def2-TZVP basis. This leaves out electron correlation and vibrational averaging, so the digits below are finer than the accuracy for the real molecule; they are kept so that the arithmetic can be followed. The larger def2-QZVP basis raises $\alpha_0$ by about 2%, and correlation at the MP2 level in def2-TZVP (bond length about $2.36$ Å, dipole about $2.98\times10^{-29}$ C m) lowers it by about 10%. I use the mass numbers 23 and 35 as masses in atomic mass units. The bond length is $2.384$ Å and the reduced mass $2.305\times10^{-26}$ kg, so $B=\hbar^2/(2m_{\rm red}r^2)=4.246\times10^{-24}$ J. The dipole is $3.106\times10^{-29}$ C m. Then

$$\alpha_0=\frac{(3.106\times10^{-29})^2}{3\times4.246\times10^{-24}}
=7.57\times10^{-35}\ \mathrm{C\,m^2/V} .$$

Divided by $4\pi\varepsilon_0$, this is a volume of $6.81\times10^5$ Å$^3$. It is large because the dipole is large and the rotor heavy, but it is finite. The temperature scale is $B/k=0.308$ K. The equilibrium values, as volumes in Å$^3$, are:

| $T$ (K) | $\alpha$ | Curie | $g_{\rm app}$ |
|---|---|---|---|
| 0.03 | $6.81\times10^5$ | $6.98\times10^6$ | 0.098 |
| 0.3 | $4.87\times10^5$ | $6.98\times10^5$ | 0.698 |
| 1 | $1.89\times10^5$ | $2.09\times10^5$ | 0.902 |
| 10 | $2.07\times10^4$ | $2.09\times10^4$ | 0.990 |
| 300 | 697 | 698 | 0.9997 |

At 300 K, $kT/B=975.5$, and the predicted relative deficit $1/(3\times975.5)=3.4\times10^{-4}$ agrees with the table. For the orientational part of a rigid rotor, which is all the table contains, Curie's law is excellent there. In a real molecule the electronic polarizability and the effect of vibration on the dipole are also present, and they can outweigh so small a deficit. At 0.03 K the Curie value is too large by a factor of about ten. These are values for isolated molecules with their rotation in equilibrium at $T$; condensation is outside the model.

Q: One last objection. In a real measurement the field is fixed while I cool. Even the classical moment cannot diverge then.

A: Correct: it saturates at $\mu$. The classical divergence is that of the zero-field slope. The two theories still disagree strongly at fixed field. Put the same molecule in $10^4$ V/m at 3 mK. Then $\mu E/kT=7.50$, and the classical result is $\coth7.50-1/7.50=0.867$, which is nearly full alignment. But $\mu E/B=0.0731$, so the quantum rotor has $\langle\cos\theta\rangle\approx0.0731/3=0.0244$. Its moment is $0.9993$ of $\alpha_0E$, in agreement with the correction $1-11w^2/90$. To reach $\mu E=B$ you would need $1.37\times10^5$ V/m. The numerical output below lists these values in full.

Q: Does every polar molecule level off at $\mu^2/(3B)$, then?

A: No. The value depends on a nondegenerate ground state whose nearest dipole-coupled level lies $2B$ above it. Suppose instead that the lowest level is a pair of states split by a small energy $\Delta$ and connected by a dipole matrix element $d$. When the pair holds all the population, the symmetrized sum restricted to it gives

$$\alpha_{\rm pair}=\frac{2d^2}{\Delta}\tanh\frac{\Delta}{2kT} .$$

For $kT\gg\Delta$ this is $d^2/(kT)$, a Curie law that can persist far below $B/k$. It levels off at $2d^2/\Delta$ when $kT\ll\Delta$, and for $\Delta=0$ it does diverge. A single pair is an idealization: if the doublet has $J>0$, each $M$ has its own $d$, and $d^2$ must be averaged over $M$. So before extrapolating to zero temperature, ask which energy gap the field has to work against. For your closed-shell linear rotor it is the rotational gap.

## Computed results

```
Reduced units: energy in B, polarizability in mu^2/B
ground-state polarizability, diagonalization: 0.333325
fourth-order energy coefficient, numerical: 0.010171
fourth-order energy coefficient, 11/1080: 0.010185
shift/(B w^2), J=0: -0.16666
shift/(B w^2), J=1 M=0: 0.10000
shift/(B w^2), J=1 M=+1 or -1, each: -0.05000
kT/B | alpha from free energy | 1/(3Z) | Curie | <cos^2>
0.2 | 0.33328 | 0.33329 | 1.66667 | 0.33333
1.0 | 0.23500 | 0.23500 | 0.33333 | 0.33333
3.0 | 0.09929 | 0.09929 | 0.11111 | 0.33333
Z at kT = B: 1.41844
NaCl, RHF/def2-TZVP, mass numbers 23 and 35 as masses in u
bond length: 2.3838 angstrom
largest gradient component: 8.0e-07 hartree/bohr
dipole moment: 3.1056e-29 C m = 9.311 D
reduced mass: 2.3047e-26 kg
B: 4.2459e-24 J = 0.2137 cm^-1
B/k: 0.3075 K
mu^2/(3B): 7.5720e-35 C m^2/V = 6.8054e+05 angstrom^3
T (K) | kT/B | Z | alpha (A^3) | Curie (A^3) | apparent g
0.03 | 0.0976 | 1.0000 | 6.8054e+05 | 6.9762e+06 | 0.09755
0.1 | 0.3252 | 1.0064 | 6.7621e+05 | 2.0929e+06 | 0.32310
0.3 | 0.9755 | 1.3968 | 4.8721e+05 | 6.9762e+05 | 0.69838
1 | 3.2517 | 3.6068 | 1.8868e+05 | 2.0929e+05 | 0.90154
10 | 32.5169 | 32.8523 | 2.0715e+04 | 2.0929e+04 | 0.98979
300 | 975.5075 | 975.8409 | 6.9738e+02 | 6.9762e+02 | 0.99966
field: 1.0e+04 V/m; temperature: 0.003 K
mu E/B: 0.07314; mu E/kT: 7.4980
mean cos(theta), quantum: 0.024365
mean cos(theta), classical: 0.866632
quantum moment / (alpha0 E): 0.999347
field at which mu E = B: 1.3672e+05 V/m
```
